**Cubic current through an inverted-parabola constriction**

For one spin-degenerate mode with an equally split bias \(V\) and a rigid barrier, the zero-temperature cubic coefficient is \(G_0\alpha^2e^2T_0(1-T_0)(1-2T_0)/24\). Here \(G_0=2e^2/h\), \(\alpha=2\pi/\hbar\omega\) is set by the barrier curvature, and \(T_0\) is the zero-bias transmission. The program integrates the wave equation and asserts that the transmission agrees with the logistic formula; the largest difference is 6.5e-06. It extracts power-series coefficients from currents found by quadrature and asserts the linear, cubic and quintic formulas at six barrier heights. The numerical zero of the cubic coefficient falls at \(T_0=0.500000\), and the sign rule is also asserted at 300 K. Further assertions cover the ohmic current at half transmission, an unequal bias split, a series resistance and a barrier top lifted by the field. In the output, a uniform field that lifts the top of an unbounded parabola moves the zero at zero temperature to 0.4854 if the field equals the voltage divided by 3 nm, and to 0.4670 for 2 nm. These two values do not carry over to flat-ended barriers with a confined voltage drop. A rigid flat-ended barrier of equal top curvature, with its top 2 eV above the band bottom, has its zero at 0.4890; a lower top gives a larger shift.

## Verification by program

```python
"""Result under test: for one mode through an inverted-parabola constriction,
with the bias split equally and the barrier top fixed, at zero temperature
  I = G0*[T0*V + (alpha^2/24)*T0*(1-T0)*(1-2*T0)*V^3 + ...]
so the cubic coefficient changes sign exactly at T0 = 1/2.
Symbols: G0 = 2e^2/h; top = barrier top above the mean electrochemical
potential (eV); alpha = 2*pi/(hbar*omega) (1/eV); T0 = zero-bias transmission;
V = bias (V). Energies in eV, lengths in nm, currents in uA, conductance in uS.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

# ---------- inputs of the worked example (rough filament values) ----------
ref_height = 0.5      # eV, reference barrier height
ref_width = 1.0       # nm, barrier width at the reference energy
wire_width = 1.0      # nm, side of the square filament section
read_bias = 0.2       # V
temperature = 300.0   # K
band_depth = 2.0      # eV, barrier top above the band bottom in the leads
series_kohm = 1.0     # kOhm
heavy_factor = 3.0    # heavier effective mass, in free-electron masses

G0 = 2 * const.e**2 / const.h * 1e6                        # uS
hbar2_over_m = const.hbar**2 / const.m_e / const.e * 1e18  # eV nm^2
kT = const.k * temperature / const.e                       # eV
quantum = np.sqrt(8 * ref_height * hbar2_over_m) / ref_width
alpha = 2 * np.pi / quantum


def transmission(energy, top, a=alpha):
    return expit(a * (energy - top))


# ---------- wave equation, lengths sqrt(hbar/(m omega)), energy hbar*omega ----
def solve_barrier(energies, potential, slope, reach):
    """Integrate from a pure outgoing wave on the right to the left side."""
    energies = np.asarray(energies, dtype=float)
    n = len(energies)

    def wave_number(x):
        k = np.sqrt(2 * (energies - potential(x)))
        return k, -slope(x) / k

    def rhs(x, y):
        return np.concatenate([y[n:], 2 * (potential(x) - energies) * y[:n]])

    k, dk = wave_number(reach)
    psi = k**-0.5 + 0j
    start = np.concatenate([psi, (1j * k - dk / (2 * k)) * psi])
    sol = solve_ivp(rhs, (reach, -reach), start, method="DOP853",
                    rtol=1e-10, atol=1e-11)
    assert sol.success
    psi, dpsi = sol.y[:n, -1], sol.y[n:, -1]
    k, dk = wave_number(-reach)
    moving = (dpsi + dk / (2 * k) * psi) / (1j * k)
    incident = 0.5 * np.sqrt(k) * (psi + moving)
    reflected = 0.5 * np.sqrt(k) * (psi - moving)
    assert np.allclose(abs(incident)**2 - abs(reflected)**2, 1, atol=1e-5)
    return 1 / abs(incident)**2


eps = np.array([-0.5, -0.2, 0.0, 0.15, 0.4])
wave_T = solve_barrier(eps, lambda x: -x * x / 2, lambda x: -x, 14.0)
wave_error = np.max(abs(wave_T - 1 / (1 + np.exp(-2 * np.pi * eps))))
assert wave_error < 1e-4   # matching at finite distance limits the accuracy

# a uniform field f lifts the top of the parabola by f^2/2
field = 0.6
tilted_T = solve_barrier(eps, lambda x: -x * x / 2 - field * x,
                         lambda x: -x - field, 14.0)
assert np.allclose(tilted_T, expit(2 * np.pi * (eps - field**2 / 2)), atol=1e-4)

# ---------- currents from their defining integrals ----------
nodes, weights = np.polynomial.legendre.leggauss(50)


def cold_current(V, top, share=0.5, a=alpha):
    low, high = -(1 - share) * V, share * V
    energy = 0.5 * (high + low) + 0.5 * (high - low) * nodes
    return G0 * 0.5 * (high - low) * np.sum(weights * transmission(energy, top, a))


grid = np.linspace(-1.8, 1.8, 3601)


def warm_current(V, top):
    window = expit(-(grid - V / 2) / kT) - expit(-(grid + V / 2) / kT)
    return G0 * np.sum(transmission(grid, top) * window) * (grid[1] - grid[0])


def closed_current(V, top):
    return G0 * (V + (np.logaddexp(0, alpha * (top - V / 2))
                      - np.logaddexp(0, alpha * (top + V / 2))) / alpha)


bias_nodes = 0.15 * np.cos(np.pi * (np.arange(24) + 0.5) / 24)


def power_series(current):
    """Power-series coefficients in V, extracted from computed currents."""
    values = np.array([current(V) for V in bias_nodes])
    fit = np.polynomial.Polynomial.fit(bias_nodes, values, 11,
                                       domain=[-0.15, 0.15])
    return fit.convert().coef


def cubic_formula(top, a=alpha):
    T = transmission(0.0, top, a)
    return G0 * a**2 * T * (1 - T) * (1 - 2 * T) / 24


def quintic_formula(top):
    T = transmission(0.0, top)
    return (G0 * alpha**4 * T * (1 - T) * (1 - 2 * T)
            * (1 - 12 * T + 12 * T**2) / 1920)


# ---------- expansion, sign rule and closed form ----------
for top in (-0.25, -0.1, -0.03, 0.03, 0.1, 0.25):
    series = power_series(lambda V: cold_current(V, top))
    T = transmission(0.0, top)
    assert abs(series[1] - G0 * T) < 1e-6
    assert abs(series[2]) < 1e-5
    assert abs(series[3] - cubic_formula(top)) < 1e-3
    assert abs(series[5] - quintic_formula(top)) < 0.5
    assert np.sign(series[3]) == np.sign(0.5 - T)
    warm = power_series(lambda V: warm_current(V, top))
    assert np.sign(warm[3]) == np.sign(0.5 - T)
    for V in (0.05, 0.2, 0.6):
        assert abs(cold_current(V, top) - closed_current(V, top)) < 1e-7


def cold_cubic(top):
    return power_series(lambda V: cold_current(V, top))[3]


zero_top = brentq(cold_cubic, -0.06, 0.09)
zero_T = transmission(0.0, zero_top)
assert abs(zero_T - 0.5) < 1e-5

for V in (0.1, 0.5, 1.0):   # exactly ohmic at half transmission
    assert abs(cold_current(V, 0.0) - G0 * V / 2) < 1e-8
    assert abs(warm_current(V, 0.0) - G0 * V / 2) < 1e-8

peak = minimize_scalar(lambda t: -cold_cubic(t), bounds=(0.0, 0.4),
                       method="bounded")
peak_T = transmission(0.0, peak.x)
assert abs(peak_T - 0.5 * (1 - 1 / np.sqrt(3))) < 1e-3

# ---------- unequal split of the bias ----------
share, top = 0.6, 0.1
T = transmission(0.0, top)
uneven = power_series(lambda V: cold_current(V, top, share))
uneven_quadratic = G0 * (2 * share - 1) / 2 * alpha * T * (1 - T)
assert abs(uneven[2] - uneven_quadratic) < 1e-4
assert abs(uneven[3] - 4 * (share**3 + (1 - share)**3) * cubic_formula(top)) < 1e-2

# ---------- series resistance ----------
R = series_kohm * 1e-3      # V per uA


def current_with_resistor(V):
    inner = brentq(lambda u: u + R * cold_current(u, top) - V, -1, 1,
                   xtol=1e-15, rtol=1e-14)
    return cold_current(inner, top)


resistor_factor = (1 + R * G0 * T)**-4
resisted = power_series(current_with_resistor)
assert abs(resisted[3] - cubic_formula(top) * resistor_factor) < 1e-2

# ---------- field lift of the barrier top ----------
lift_rows = []
for drop_length in (2.0, 3.0):
    fall = ref_height * (drop_length / ref_width)**2
    shifted_T = 0.5 * (1 - 1.5 / (alpha * fall))
    shifted_top = np.log(1 / shifted_T - 1) / alpha

    def lifted_cubic(t):
        return power_series(
            lambda V: cold_current(V, t + V**2 / (16 * fall)))[3]

    assert abs(lifted_cubic(shifted_top)) < 1e-2
    assert lifted_cubic(shifted_top + 0.02) > 0 > lifted_cubic(shifted_top - 0.02)
    lift_rows.append((drop_length, 1e3 * read_bias**2 / (16 * fall), shifted_T))

# ---------- barrier with flat ends: sech^2 shape of equal curvature ----------
v0 = band_depth / quantum
size = np.sqrt(2 * v0)
offsets = 0.5 * np.cos(np.pi * (np.arange(33) + 0.5) / 33)
flat_T = solve_barrier(v0 + offsets, lambda x: v0 / np.cosh(x / size)**2,
                       lambda x: -2 * v0 / size * np.tanh(x / size)
                       / np.cosh(x / size)**2, 10 * size)
flat_fit = np.polynomial.Chebyshev.fit(offsets, flat_T, 24, domain=[-0.5, 0.5])
inflection = brentq(flat_fit.deriv(2), -0.2, 0.2)
flat_zero_T = flat_fit(inflection)
assert 0.002 < abs(flat_zero_T - 0.5) < 0.05   # moved only slightly at this band depth

# ---------- next transverse modes (degenerate pair, value per mode), heavier mass ----------
spacing = 3 * np.pi**2 * hbar2_over_m / (2 * wire_width**2)
next_mode_T = transmission(0.0, spacing)
alpha_heavy = alpha * np.sqrt(heavy_factor)
next_mode_heavy = transmission(0.0, spacing / heavy_factor, alpha_heavy)

# ---------- printed numbers ----------
print(f"conductance quantum G0 = {G0:.3f} uS")
print(f"reference barrier height = {ref_height:.2f} eV")
print(f"reference barrier width = {ref_width:.2f} nm")
print(f"hbar*omega = {quantum:.4f} eV")
print(f"alpha = {alpha:.3f} 1/eV")
print(f"largest error of T(E) against wave equation = {wave_error:.1e}")
print(f"T0 at numerical zero of cubic coefficient = {zero_T:.6f}")
print(f"T0 at largest cubic coefficient = {peak_T:.4f}")
print(f"largest cubic coefficient = {-peak.fun:.2f} uA/V^3")
print(f"read bias = {read_bias:.2f} V")
for top_value in (0.10, 0.0, -0.10):
    T_value = transmission(0.0, top_value)
    ohmic = G0 * T_value * read_bias
    third = ohmic + cubic_formula(top_value) * read_bias**3
    warm3 = power_series(lambda V: warm_current(V, top_value))
    print(f"barrier top = {top_value:+.2f} eV: T0 = {T_value:.4f}")
    print(f"  cubic coefficient, 0 K = {cubic_formula(top_value):+.2f} uA/V^3")
    print(f"  quintic coefficient, 0 K = {quintic_formula(top_value):+.1f} uA/V^5")
    print(f"  ohmic current = {ohmic:.4f} uA")
    print(f"  third-order current = {third:.4f} uA")
    print(f"  full current, 0 K = {closed_current(read_bias, top_value):.4f} uA")
    print(f"  full current, 300 K = {warm_current(read_bias, top_value):.4f} uA")
    print(f"  linear conductance, 300 K = {warm3[1]:.3f} uS")
    print(f"  cubic coefficient, 300 K = {warm3[3] + 0.0:+.2f} uA/V^3")
print(f"thermal energy at {temperature:.0f} K = {kT:.5f} eV")
print(f"quadratic coefficient, 60:40 split, top +0.10 eV = "
      f"{uneven_quadratic:.2f} uA/V^2")
for length, lift, T_star in lift_rows:
    print(f"drop over {length:.0f} nm: top lift = {lift:.3f} meV, "
          f"zero at T0 = {T_star:.4f}")
print(f"flat-ended barrier, top {band_depth:.1f} eV above band bottom: "
      f"zero at T0 = {flat_zero_T:.4f}")
print(f"transverse mode spacing = {spacing:.3f} eV")
print(f"next-mode transmission at top 0 eV = {next_mode_T:.1e}")
print(f"mass x{heavy_factor:.0f}: alpha = {alpha_heavy:.2f} 1/eV")
print(f"mass x{heavy_factor:.0f}: next-mode transmission = {next_mode_heavy:.1e}")
print(f"mass x{heavy_factor:.0f}, top +0.10 eV: T0 = "
      f"{transmission(0.0, 0.1, alpha_heavy):.4f}")
print(f"mass x{heavy_factor:.0f}, top +0.10 eV: cubic coefficient = "
      f"{cubic_formula(0.1, alpha_heavy):.2f} uA/V^3")
print(f"series {series_kohm:.0f} kOhm, top +0.10 eV: cubic factor = "
      f"{resistor_factor:.4f}")
print(f"mean field at read bias over {ref_width:.0f} nm = "
      f"{read_bias / ref_width * 10:.1f} MV/cm")
print("finished without a failed check")
```

It prints:

```
conductance quantum G0 = 77.481 uS
reference barrier height = 0.50 eV
reference barrier width = 1.00 nm
hbar*omega = 0.5521 eV
alpha = 11.381 1/eV
largest error of T(E) against wave equation = 6.5e-06
T0 at numerical zero of cubic coefficient = 0.500000
T0 at largest cubic coefficient = 0.2113
largest cubic coefficient = 40.24 uA/V^3
read bias = 0.20 V
barrier top = +0.10 eV: T0 = 0.2427
  cubic coefficient, 0 K = +39.55 uA/V^3
  quintic coefficient, 0 K = -77.2 uA/V^5
  ohmic current = 3.7605 uA
  third-order current = 4.0769 uA
  full current, 0 K = 4.0535 uA
  full current, 300 K = 4.2001 uA
  linear conductance, 300 K = 19.738 uS
  cubic coefficient, 300 K = +33.82 uA/V^3
barrier top = +0.00 eV: T0 = 0.5000
  cubic coefficient, 0 K = +0.00 uA/V^3
  quintic coefficient, 0 K = -0.0 uA/V^5
  ohmic current = 7.7481 uA
  third-order current = 7.7481 uA
  full current, 0 K = 7.7481 uA
  full current, 300 K = 7.7481 uA
  linear conductance, 300 K = 38.740 uS
  cubic coefficient, 300 K = -0.00 uA/V^3
barrier top = -0.10 eV: T0 = 0.7573
  cubic coefficient, 0 K = -39.55 uA/V^3
  quintic coefficient, 0 K = +77.2 uA/V^5
  ohmic current = 11.7357 uA
  third-order current = 11.4193 uA
  full current, 0 K = 11.4426 uA
  full current, 300 K = 11.2961 uA
  linear conductance, 300 K = 57.742 uS
  cubic coefficient, 300 K = -33.82 uA/V^3
thermal energy at 300 K = 0.02585 eV
quadratic coefficient, 60:40 split, top +0.10 eV = 16.21 uA/V^2
drop over 2 nm: top lift = 1.250 meV, zero at T0 = 0.4670
drop over 3 nm: top lift = 0.556 meV, zero at T0 = 0.4854
flat-ended barrier, top 2.0 eV above band bottom: zero at T0 = 0.4890
transverse mode spacing = 1.128 eV
next-mode transmission at top 0 eV = 2.7e-06
mass x3: alpha = 19.71 1/eV
mass x3: next-mode transmission = 6.0e-04
mass x3, top +0.10 eV: T0 = 0.1223
mass x3, top +0.10 eV: cubic coefficient = 101.70 uA/V^3
series 1 kOhm, top +0.10 eV: cubic factor = 0.9282
mean field at read bias over 1 nm = 2.0 MV/cm
finished without a failed check
```
